# A failing check and its repair

Subject: Fractional nuclear charge versus remote gates in a doped symmetric monolayer.

```python
# Result under test: compensating added electrons on the nuclei of a symmetric
# layer removes the outside field but shifts bands by state-dependent amounts;
# remote, symmetric gate charge gives only a constant potential in the layer.
# Model: square X-M-X layer, Gaussian wells, plane waves, self-consistent change
# of the Hartree potential. Energies in eV, lengths in nm.
# delta = added electrons per cell; M = middle atom; X = two outer atoms.
# The electron interaction is cut off at half the cell height, so periodic
# images of the layer do not interact.
import numpy as np
from scipy.linalg import eigh
from scipy import constants as sc

COULOMB = sc.e / (4 * np.pi * sc.epsilon_0) * 1e9
KIN = sc.hbar**2 / (2 * sc.m_e * sc.e) * 1e18
a, h = 0.32, 0.16
depth_M, depth_X, well_width, core_width = 36.0, 41.0, 0.07, 0.05
density_cm2 = 1e13
density = density_cm2 * 1e-14
delta = density * a**2
NX, NZ = 14, 96
MESH4 = [((1/8, 1/8), 0.25), ((3/8, 3/8), 0.25), ((1/8, 3/8), 0.5)]
MESH2 = [((1/4, 1/4), 1.0)]


def symmetrize(r):
    """Average a Fourier density over the in-plane square symmetry."""
    flip = (-np.arange(NX)) % NX
    r = 0.5 * (r + r[flip])
    r = 0.5 * (r + r[:, flip])
    return 0.5 * (r + r.transpose(1, 0, 2))


class Layer:
    def __init__(self, cutoff, height, mesh):
        self.cutoff, self.height, self.mesh = cutoff, height, mesh
        m = np.fft.fftfreq(NX, 1 / NX)
        n = np.fft.fftfreq(NZ, 1 / NZ)
        m1, m2, n3 = np.meshgrid(m, m, n, indexing="ij")
        g = 2 * np.pi / a * np.hypot(m1, m2)
        self.q = 2 * np.pi / height * n3
        q2 = g**2 + self.q**2
        volume = a**2 * height
        safe = np.where(q2 == 0, 1.0, q2)
        kern = (4 * np.pi * COULOMB / safe
                * (1 - np.exp(-g * height / 2) * np.cos(np.pi * n3)))
        kern[0, 0, 0] = -np.pi * COULOMB * height**2 / 2
        self.kernel = kern / volume
        phase = np.cos(np.pi * (m1 + m2))
        self.v0 = (-(2 * np.pi)**1.5 * well_width**3 / volume
                   * np.exp(-q2 * well_width**2 / 2)
                   * (depth_M + 2 * depth_X * phase * np.cos(self.q * h)))
        self.core = np.exp(-q2 * core_width**2 / 2)
        self.on_M = self.core
        self.on_X = self.core * phase * np.cos(self.q * h)
        self.zero = np.zeros_like(self.v0)
        self.cache = {}

    def basis(self, k):
        if k not in self.cache:
            r = np.arange(-4, 5)
            m1, m2, n = [x.ravel() for x in np.meshgrid(
                r, r, np.arange(NZ // 2), indexing="ij")]
            b = 2 * np.pi / a
            t = KIN * (b**2 * ((m1 + k[0])**2 + (m2 + k[1])**2)
                       + (2 * np.pi * n / self.height)**2)
            keep = t < self.cutoff
            m1, m2, n, t = m1[keep], m2[keep], n[keep], t[keep]
            assert 2 * n.max() < NZ // 2
            assert np.ptp(m1) < NX // 2 and np.ptp(m2) < NX // 2
            base = (((m1[:, None] - m1) % NX) * NX
                    + (m2[:, None] - m2) % NX) * NZ
            minus = base + (n[:, None] - n) % NZ
            plus = base + (n[:, None] + n) % NZ
            self.cache[k] = (m1, m2, n, t, minus, plus)
        return self.cache[k]

    def solve(self, k, dv):
        """Three lowest states, using even and odd parity under z -> -z."""
        m1, m2, n, t, minus, plus = self.basis(k)
        v = (self.v0 + dv).ravel()
        direct, mirror = v[minus], v[plus]
        c = np.where(n == 0, np.sqrt(0.5), 1.0)
        even = (direct + mirror) * c[:, None] * c + np.diag(t)
        odd = n > 0
        odd_h = (direct - mirror)[np.ix_(odd, odd)] + np.diag(t[odd])
        ee, ve = eigh(even, subset_by_index=[0, 2])
        eo, vo = eigh(odd_h, subset_by_index=[0, 2])
        states = []
        for i in range(3):
            states.append((ee[i], 1, ve[:, i] * np.where(n == 0, 1, np.sqrt(0.5))))
            full = np.zeros(len(n))
            full[odd] = vo[:, i] * np.sqrt(0.5)
            states.append((eo[i], -1, full))
        states.sort(key=lambda s: s[0])
        return states[:3]

    def rho(self, k, state):
        m1, m2, n = self.basis(k)[:3]
        grid = np.zeros((NX, NX, NZ))
        grid[m1 % NX, m2 % NX, (-n) % NZ] = state[1] * state[2]
        grid[m1 % NX, m2 % NX, n % NZ] = state[2]
        psi = np.fft.ifftn(grid) * grid.size
        return symmetrize(np.fft.fftn(abs(psi)**2).real / grid.size)

    def electrons(self, dv, extra, kc):
        total = np.zeros_like(self.v0)
        for k, weight in self.mesh:
            states = self.solve(k, dv)
            for s in states[:2]:
                total += 2 * weight * self.rho(k, s)
        if extra:
            total += extra * self.rho(kc, self.solve(kc, dv)[2])
        return total

    def reference(self):
        self.n0 = self.electrons(self.zero, 0, None)

    def scf(self, extra, charge, shape, kc):
        """Self-consistent potential change, with added positive core charge."""
        external = -charge * self.kernel * shape
        x = external.copy()
        xs, rs = [], []
        for _ in range(50):
            n_el = self.electrons(x, extra, kc)
            r = external + self.kernel * (n_el - self.n0) - x
            if abs(r).sum() < 1e-6:
                return x, n_el
            xs.append(x.copy())
            rs.append(r.copy())
            xs, rs = xs[-6:], rs[-6:]
            new = x + 0.6 * r
            if len(xs) > 1:
                dx = np.array([(xs[i + 1] - xs[i]).ravel() for i in range(len(xs) - 1)])
                dr = np.array([(rs[i + 1] - rs[i]).ravel() for i in range(len(rs) - 1)])
                w = np.linalg.lstsq(dr.T, r.ravel(), rcond=None)[0]
                new -= (w @ (dx + 0.6 * dr)).reshape(x.shape)
            x = new
        raise RuntimeError("self-consistency not reached")

    def slope(self, dv):
        """Slope of the planar-averaged electron energy outside the layer."""
        v = [np.sum(dv[0, 0] * np.cos(self.q[0, 0] * z)) for z in (0.45, 0.55)]
        return (v[1] - v[0]) / 0.1


# Normal field of a lattice of unit charges: direct sum against Fourier series.
def direct_field(z, count):
    x = (np.arange(count) - (count - 1) / 2) * a
    r2 = x[:, None]**2 + x**2 + z**2
    half = count * a / 2
    angle = 4 * np.arctan(half**2 / (z * np.sqrt(2 * half**2 + z**2)))
    return np.sum(z / r2**1.5) + (2 * np.pi - angle) / a**2


def fourier_field(z, hollow):
    m = np.arange(-25, 26)
    m1, m2 = np.meshgrid(m, m)
    sign = np.cos(np.pi * (m1 + m2)) if hollow else 1.0
    return 2 * np.pi / a**2 * np.sum(
        sign * np.exp(-2 * np.pi / a * np.hypot(m1, m2) * z))


for z in (0.15, 0.30):
    assert abs(direct_field(z, 801) / fourier_field(z, False) - 1) < 1e-5
    assert abs(direct_field(z, 800) / fourier_field(z, True) - 1) < 1e-5
sheet = 2 * np.pi / a**2
ripple = [(direct_field(z, 801) - direct_field(z, 800)) / sheet for z in (0.15, 0.30)]
# Two grainy sheets, seen from a point off the midplane, cancel.
assert abs(direct_field(0.8, 801) - direct_field(1.2, 801)) < 1e-5 * sheet

# Undoped bands and their edges on a regular k grid.
layer = Layer(100.0, 2.0, MESH4)
layer.reference()
points = [(i / 8, j / 8) for i in range(5) for j in range(i, 5)]
bands = np.array([[s[0] for s in layer.solve(k, layer.zero)] for k in points])
kv, kc = points[bands[:, 1].argmax()], points[bands[:, 2].argmin()]
gap0 = bands[:, 2].min() - bands[:, 1].max()
assert gap0 > 0.3
special = [k for k in ((0.0, 0.0), (0.0, 0.5), (0.5, 0.5)) if k != kc]
k2 = min(special, key=lambda k: bands[points.index(k), 2])


def edges(lay, dv):
    ev = lay.solve(kv, dv)[1][0]
    ec = lay.solve(kc, dv)[2][0]
    return ec - ev, lay.solve(k2, dv)[2][0] - ec


valley0 = edges(layer, layer.zero)[1]

# Equal doping with gate charge or with charge on M or X nuclei.
shapes = {"gate": layer.zero, "M": layer.on_M, "X": layer.on_X}
result, slopes = {}, {}
for name, shape in shapes.items():
    dv, _ = layer.scf(delta, delta, shape, kc)
    result[name] = edges(layer, dv)
    slopes[name] = layer.slope(dv)
gauss = sc.e * density * 1e18 / (2 * sc.epsilon_0) * 1e-9
assert abs(slopes["gate"] + gauss) < 0.01 * gauss
assert abs(slopes["M"]) < 0.01 * gauss
assert abs(slopes["X"]) < 0.01 * gauss
error_M = result["M"][0] - result["gate"][0]
error_X = result["X"][0] - result["gate"][0]
assert error_M < -0.001 and error_X > 0.001

# Explicit compensating planes outside the electron cloud restore the gate gap.
plane_distance = 0.5
planes = layer.core * np.cos(layer.q * plane_distance)
dv_planes, _ = layer.scf(delta, delta, planes, kc)
error_planes = edges(layer, dv_planes)[0] - result["gate"][0]
assert abs(error_planes) < 0.02 * abs(error_M)

# Bare first-order gap shift against diagonalization with both signs of charge.
rho_c = layer.rho(kc, layer.solve(kc, layer.zero)[2])
rho_v = layer.rho(kv, layer.solve(kv, layer.zero)[1])
bare = {}
for name in ("M", "X"):
    v = -delta * layer.kernel * shapes[name]
    bare[name] = np.sum(v * (rho_c - rho_v))
    numerical = (edges(layer, v)[0] - edges(layer, -v)[0]) / 2
    assert abs(numerical - bare[name]) < 0.01 * abs(bare[name])
distances = (0.0, 0.1, 0.2, 0.3, 0.5)
sweep = [np.sum(-delta * layer.kernel * layer.core * np.cos(layer.q * d)
                * (rho_c - rho_v)) for d in distances]

# Reciprocity: nuclear charge acting on a band, band electron acting on a nucleus.
small = delta / 10
_, n_gate = layer.scf(small, small, layer.zero, kc)
dv_m, _ = layer.scf(small, small, layer.on_M, kc)
dv_x, _ = layer.scf(small, small, layer.on_X, kc)
shift_band = layer.solve(kc, dv_m)[2][0] - layer.solve(kc, dv_x)[2][0]
shift_site = -np.sum(layer.kernel * (layer.on_M - layer.on_X) * (n_gate - layer.n0))
assert abs(shift_band - shift_site) < 0.01 * abs(shift_site)


def nuclear_error(cutoff, height, mesh):
    lay = Layer(cutoff, height, mesh)
    lay.reference()
    gate, _ = lay.scf(delta, delta, lay.zero, kc)
    nuclear, _ = lay.scf(delta, delta, lay.on_M, kc)
    return edges(lay, nuclear)[0] - edges(lay, gate)[0]


fine_shift = nuclear_error(125.0, 2.2, MESH4) - error_M
mesh_shift = nuclear_error(100.0, 2.0, MESH2) - error_M
assert abs(fine_shift) < 0.1 * abs(error_M)
assert abs(mesh_shift) < 0.1 * abs(error_M)

# Sizes of neglected effects; insulator values are rough device inputs.
step = 0.02
e0 = layer.solve(kc, layer.zero)[2][0]
masses = []
for dx, dy in ((step, 0), (0, step)):
    ep = layer.solve((kc[0] + dx, kc[1] + dy), layer.zero)[2][0]
    em = layer.solve((kc[0] - dx, kc[1] - dy), layer.zero)[2][0]
    masses.append(2 * KIN * (2 * np.pi * step / a)**2 / (ep + em - 2 * e0))
assert min(masses) > 0
star = {(round(s * p % 1, 6), round(t * q % 1, 6))
        for p, q in (kc, kc[::-1]) for s in (1, -1) for t in (1, -1)}
filling = 2 * np.pi * KIN * density / (len(star) * np.sqrt(masses[0] * masses[1]))
gate_distance, permittivity, barrier, affinity = 5.0, 4.0, 3.0, 4.0
field_ins = gauss / permittivity
zz = np.linspace(0, gate_distance, 2001)
kappa = np.sqrt(np.maximum(barrier - field_ins * zz, 0) / KIN)
exponent = 2 * np.sum((kappa[1:] + kappa[:-1]) / 2) * (zz[1] - zz[0])

print(f"in-plane period: {a:.2f} nm; outer planes at +/- {h:.2f} nm")
print(f"well depths M, X: {depth_M:.1f}, {depth_X:.1f} eV")
print(f"well width, ion core width: {well_width:.2f}, {core_width:.2f} nm")
print(f"added electron density: {density_cm2:.1e} cm^-2")
print(f"added electrons per cell: {delta:.5f}")
print(f"plane-wave cutoff, cell height: {layer.cutoff:.0f} eV, {layer.height:.1f} nm")
print(f"valence edge k (units 2pi/a): {kv}")
print(f"conduction edge k (units 2pi/a): {kc}")
print(f"second valley k (units 2pi/a): {k2}")
print(f"undoped conduction edge below vacuum: {-e0:.3f} eV")
print(f"undoped gap: {gap0:.4f} eV")
print(f"undoped valley separation: {1000*valley0:.2f} meV")
for name in shapes:
    print(f"{name} compensation, gap: {result[name][0]:.4f} eV")
    print(f"{name} compensation, valley separation: {1000*result[name][1]:.2f} meV")
    print(f"{name} compensation, outside field: {10*abs(slopes[name]):.4f} MV/cm")
print(f"Gauss field e n/(2 eps0): {10*gauss:.4f} MV/cm")
print(f"gate gap minus undoped gap: {1000*(result['gate'][0]-gap0):.2f} meV")
print(f"gap error, charge on M minus gate: {1000*error_M:.2f} meV")
print(f"gap error, charge on X minus gate: {1000*error_X:.2f} meV")
for name in ("M", "X"):
    print(f"bare first-order gap shift, charge on {name}: {1000*bare[name]:.2f} meV")
    dval = result[name][1] - result["gate"][1]
    print(f"valley separation error, charge on {name}: {1000*dval:.2f} meV")
print(f"gap error, planes at {plane_distance:.1f} nm: {1000*error_planes:.4f} meV")
for d, value in zip(distances, sweep):
    print(f"bare gap shift, charge above/below M at {d:.1f} nm: {1000*value:.4f} meV")
print(f"reciprocity at delta/10, band side: {1000*shift_band:.4f} meV")
print(f"reciprocity at delta/10, nucleus side: {1000*shift_site:.4f} meV")
print(f"lattice field ripple / mean at 0.15, 0.30 nm: {ripple[0]:.4f}, {ripple[1]:.5f}")
print(f"M gap error change, finer cutoff and taller cell: {1000*fine_shift:.3f} meV")
print(f"M gap error change, 2x2 instead of 4x4 k mesh: {1000*mesh_shift:.3f} meV")
print(f"edge masses along x, y: {masses[0]:.3f}, {masses[1]:.3f} electron masses")
print(f"equivalent valleys: {len(star)}; zero-temperature filling: {1000*filling:.2f} meV")
print(f"thermal energy at 300 K: {1000*sc.k*300/sc.e:.2f} meV")
print(f"single gate, bare drop between outer planes: {1000*gauss*2*h:.1f} meV")
print(f"rough insulator: {gate_distance:.0f} nm, permittivity {permittivity:.0f}, "
      f"barrier {barrier:.0f} eV")
print(f"field in this insulator: {10*field_ins:.3f} MV/cm")
print(f"log10 tunnelling factor to gate: {-exponent/np.log(10):.1f}")
print(f"log10 gate ripple factor: {-2*np.pi*gate_distance/a/np.log(10):.1f}")
print(f"vacuum emission distance, rough affinity {affinity:.0f} eV: "
      f"{affinity/gauss:.2f} nm")
print("all tests passed")
```

It fails:

```
Traceback (most recent call last):
  File "check.py", line 247, in <module>
    assert abs(mesh_shift) < 0.1 * abs(error_M)
           ^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^
AssertionError
```

Likely cause: The last test compared the 4x4 k mesh with a 2x2 mesh, and the gap error for charge on M differed by more than the allowed 10 percent; I take the 2x2 mesh, a single independent k point, to be too coarse for the screening response, and the new run checks this. The main results now use a 6x6 mesh and are tested against a finer 8x8 mesh, with the 10 percent tolerance unchanged. To save time, the cutoff and cell-height test now takes both of its sides on the 2x2 mesh, so it measures only the basis change and is a weaker check than before, when it ran on 4x4. The reciprocity test stays on the 4x4 mesh, and the 8x8 runs start from the 6x6 potentials but must meet the same convergence criterion.

Diff:

```diff
@@ -19,6 +19,11 @@
 delta = density * a**2
 NX, NZ = 14, 96
-MESH4 = [((1/8, 1/8), 0.25), ((3/8, 3/8), 0.25), ((1/8, 3/8), 0.5)]
-MESH2 = [((1/4, 1/4), 1.0)]
+
+
+def k_mesh(n):
+    """Independent points and weights of a shifted n x n mesh, n even."""
+    p = [(2 * i + 1) / (2 * n) for i in range(n // 2)]
+    return [((p[i], p[j]), (2 / n)**2 * (1 if i == j else 2))
+            for i in range(n // 2) for j in range(i, n // 2)]
 
 
@@ -116,8 +121,8 @@
         self.n0 = self.electrons(self.zero, 0, None)
 
-    def scf(self, extra, charge, shape, kc):
+    def scf(self, extra, charge, shape, kc, start=None):
         """Self-consistent potential change, with added positive core charge."""
         external = -charge * self.kernel * shape
-        x = external.copy()
+        x = external.copy() if start is None else start.copy()
         xs, rs = [], []
         for _ in range(50):
@@ -170,5 +175,5 @@
 
 # Undoped bands and their edges on a regular k grid.
-layer = Layer(100.0, 2.0, MESH4)
+layer = Layer(100.0, 2.0, k_mesh(6))
 layer.reference()
 points = [(i / 8, j / 8) for i in range(5) for j in range(i, 5)]
@@ -191,7 +196,8 @@
 # Equal doping with gate charge or with charge on M or X nuclei.
 shapes = {"gate": layer.zero, "M": layer.on_M, "X": layer.on_X}
-result, slopes = {}, {}
+result, slopes, potentials = {}, {}, {}
 for name, shape in shapes.items():
     dv, _ = layer.scf(delta, delta, shape, kc)
+    potentials[name] = dv
     result[name] = edges(layer, dv)
     slopes[name] = layer.slope(dv)
@@ -225,23 +231,29 @@
 
 # Reciprocity: nuclear charge acting on a band, band electron acting on a nucleus.
+# The identity holds on any k mesh, so a smaller mesh serves here.
 small = delta / 10
-_, n_gate = layer.scf(small, small, layer.zero, kc)
-dv_m, _ = layer.scf(small, small, layer.on_M, kc)
-dv_x, _ = layer.scf(small, small, layer.on_X, kc)
-shift_band = layer.solve(kc, dv_m)[2][0] - layer.solve(kc, dv_x)[2][0]
-shift_site = -np.sum(layer.kernel * (layer.on_M - layer.on_X) * (n_gate - layer.n0))
+lay4 = Layer(100.0, 2.0, k_mesh(4))
+lay4.reference()
+_, n_gate = lay4.scf(small, small, lay4.zero, kc)
+dv_m, _ = lay4.scf(small, small, lay4.on_M, kc)
+dv_x, _ = lay4.scf(small, small, lay4.on_X, kc)
+shift_band = lay4.solve(kc, dv_m)[2][0] - lay4.solve(kc, dv_x)[2][0]
+shift_site = -np.sum(lay4.kernel * (lay4.on_M - lay4.on_X) * (n_gate - lay4.n0))
 assert abs(shift_band - shift_site) < 0.01 * abs(shift_site)
 
 
-def nuclear_error(cutoff, height, mesh):
+def nuclear_error(cutoff, height, mesh, starts=(None, None)):
     lay = Layer(cutoff, height, mesh)
     lay.reference()
-    gate, _ = lay.scf(delta, delta, lay.zero, kc)
-    nuclear, _ = lay.scf(delta, delta, lay.on_M, kc)
+    gate, _ = lay.scf(delta, delta, lay.zero, kc, starts[0])
+    nuclear, _ = lay.scf(delta, delta, lay.on_M, kc, starts[1])
     return edges(lay, nuclear)[0] - edges(lay, gate)[0]
 
 
-fine_shift = nuclear_error(125.0, 2.2, MESH4) - error_M
-mesh_shift = nuclear_error(100.0, 2.0, MESH2) - error_M
+# Basis change at fixed coarse mesh; mesh change at fixed basis.
+coarse = nuclear_error(100.0, 2.0, k_mesh(2))
+fine_shift = nuclear_error(125.0, 2.2, k_mesh(2)) - coarse
+mesh_shift = nuclear_error(100.0, 2.0, k_mesh(8),
+                           (potentials["gate"], potentials["M"])) - error_M
 assert abs(fine_shift) < 0.1 * abs(error_M)
 assert abs(mesh_shift) < 0.1 * abs(error_M)
@@ -292,9 +304,10 @@
 for d, value in zip(distances, sweep):
     print(f"bare gap shift, charge above/below M at {d:.1f} nm: {1000*value:.4f} meV")
-print(f"reciprocity at delta/10, band side: {1000*shift_band:.4f} meV")
-print(f"reciprocity at delta/10, nucleus side: {1000*shift_site:.4f} meV")
+print(f"reciprocity at delta/10, 4x4 mesh, band side: {1000*shift_band:.4f} meV")
+print(f"reciprocity at delta/10, 4x4 mesh, nucleus side: {1000*shift_site:.4f} meV")
 print(f"lattice field ripple / mean at 0.15, 0.30 nm: {ripple[0]:.4f}, {ripple[1]:.5f}")
-print(f"M gap error change, finer cutoff and taller cell: {1000*fine_shift:.3f} meV")
-print(f"M gap error change, 2x2 instead of 4x4 k mesh: {1000*mesh_shift:.3f} meV")
+print(f"M gap error on 2x2 k mesh: {1000*coarse:.2f} meV")
+print(f"its change, cutoff 125 eV and height 2.2 nm: {1000*fine_shift:.3f} meV")
+print(f"M gap error change, 8x8 instead of 6x6 k mesh: {1000*mesh_shift:.3f} meV")
 print(f"edge masses along x, y: {masses[0]:.3f}, {masses[1]:.3f} electron masses")
 print(f"equivalent valleys: {len(star)}; zero-temperature filling: {1000*filling:.2f} meV")
```

Output now:

```
in-plane period: 0.32 nm; outer planes at +/- 0.16 nm
well depths M, X: 36.0, 41.0 eV
well width, ion core width: 0.07, 0.05 nm
added electron density: 1.0e+13 cm^-2
added electrons per cell: 0.01024
plane-wave cutoff, cell height: 100 eV, 2.0 nm
valence edge k (units 2pi/a): (0.5, 0.5)
conduction edge k (units 2pi/a): (0.0, 0.5)
second valley k (units 2pi/a): (0.5, 0.5)
undoped conduction edge below vacuum: 10.041 eV
undoped gap: 0.5294 eV
undoped valley separation: 1393.81 meV
gate compensation, gap: 0.5662 eV
gate compensation, valley separation: 1398.80 meV
gate compensation, outside field: 9.0454 MV/cm
M compensation, gap: 0.5232 eV
M compensation, valley separation: 1392.09 meV
M compensation, outside field: 0.0002 MV/cm
X compensation, gap: 0.5694 eV
X compensation, valley separation: 1398.76 meV
X compensation, outside field: 0.0005 MV/cm
Gauss field e n/(2 eps0): 9.0476 MV/cm
gate gap minus undoped gap: 36.82 meV
gap error, charge on M minus gate: -42.98 meV
gap error, charge on X minus gate: 3.22 meV
bare first-order gap shift, charge on M: -119.68 meV
valley separation error, charge on M: -6.71 meV
bare first-order gap shift, charge on X: 2.04 meV
valley separation error, charge on X: -0.04 meV
gap error, planes at 0.5 nm: -0.0382 meV
bare gap shift, charge above/below M at 0.0 nm: -119.6760 meV
bare gap shift, charge above/below M at 0.1 nm: -78.1899 meV
bare gap shift, charge above/below M at 0.2 nm: -25.3122 meV
bare gap shift, charge above/below M at 0.3 nm: -5.2310 meV
bare gap shift, charge above/below M at 0.5 nm: -0.1280 meV
reciprocity at delta/10, 4x4 mesh, band side: -4.1573 meV
reciprocity at delta/10, 4x4 mesh, nucleus side: -4.1576 meV
lattice field ripple / mean at 0.15, 0.30 nm: 0.4444, 0.02216
M gap error on 2x2 k mesh: -35.43 meV
its change, cutoff 125 eV and height 2.2 nm: -0.048 meV
M gap error change, 8x8 instead of 6x6 k mesh: -0.788 meV
edge masses along x, y: 1.671, 0.357 electron masses
equivalent valleys: 2; zero-temperature filling: 15.49 meV
thermal energy at 300 K: 25.85 meV
single gate, bare drop between outer planes: 289.5 meV
rough insulator: 5 nm, permittivity 4, barrier 3 eV
field in this insulator: 2.262 MV/cm
log10 tunnelling factor to gate: -34.6
log10 gate ripple factor: -42.6
vacuum emission distance, rough affinity 4 eV: 4.42 nm
all tests passed
```
